**Magnetic circular dichroism: A, B and C terms against full diagonalisation**

The program tests $\Delta\mathcal A/E=\gamma\beta[A_1(-\partial f/\partial E)+(B_0+C_0/kT)f]$, where $\Delta\mathcal A$ is left minus right absorbance, $E$ the photon energy, $\beta=\mu_BB$, $f$ the normalised band shape and $\gamma$ a sample constant. The coefficients $A_1$, $B_0$ and $C_0$ describe Zeeman shifts, field mixing between levels and thermal populations. For a random time-reversal-invariant model and an s→p model with spin–orbit coupling, it asserts that the field slopes of the band area and first moment, found by diagonalisation, agree with the formulas. In the random model it also asserts that the area slope vanishes without mixing and population differences, and that populations alone give $C_0/kT$. Further assertions cover the derivative shape, the saturation of the C term and, for a split pair with opposite B terms, the equality of the splitting times the upper level's $B_0$ with the $A_1$ of the degenerate pair. In the s→p example at 10 K and 1 T, the largest error of the expansion is 0.16% of the largest signal, and it falls by a factor of 7.99 when the field is halved. The output also shows the C term dominating the $P_{3/2}$ band at 10 K and the derivative-shaped A term dominating at 300 K.

## Numerical check

```python
"""Magnetic circular dichroism (MCD): test of the rigid-shift expansion
   dA/E = gamma*beta*[ A1*(-df/dE) + (B0 + C0/kT)*f ],  dA = A_left - A_right.
beta = mu_B*B; field term beta*Z, Z = Lz + g*Sz; light and field along +z.
Left light drives d_plus = (dx + i dy)/sqrt(2), right light its adjoint.
f: normalised band shape. A1: Zeeman shifts, B0: mixing of levels by the
field, C0: Boltzmann populations. D0: mean (left, right) dipole strength.
The formulas are compared with full diagonalisation in the field.
Energies in cm^-1; squared s-p dipole element = 1; gamma = 1.
"""
import numpy as np
from scipy import constants as sc

MU_B = sc.physical_constants['Bohr magneton'][0] / (sc.h * sc.c) / 100
K_B = sc.k / (sc.h * sc.c) / 100


def faraday(W, Z, dp, A, J):
    """A1, B0, C0, D0 from the derived formulas, in the zero-field eigenbasis."""
    n, g = len(W), len(A)
    ZA, ZJ = Z[np.ix_(A, A)], Z[np.ix_(J, J)]
    A1 = B0 = C0 = D0 = 0.0
    for s, d in ((1, dp), (-1, dp.conj().T)):
        M = d[np.ix_(J, A)]
        Mh = M.conj().T
        ground = np.trace(M @ ZA @ Mh).real / g
        A1 += s * (np.trace(Mh @ ZJ @ M).real / g - ground)
        C0 -= s * ground
        D0 += np.trace(Mh @ M).real / (2 * g)
        dM = np.zeros_like(M, dtype=complex)
        for k in range(n):
            if k not in J:
                dM -= np.outer(Z[J, k], d[k, A]) / (W[k] - W[J[0]])
            if k not in A:
                dM -= np.outer(d[J, k], Z[k, A]) / (W[k] - W[A[0]])
        B0 += s * 2 * np.trace(Mh @ dM).real / g
    return A1, B0, C0, D0


def exact_lines(W, Z, dp, A, J, beta, kT):
    """Line positions, left-minus-right and mean strengths at finite field."""
    E, V = np.linalg.eigh(np.diag(W) + beta * Z)
    VA, VJ = V[:, A], V[:, J]
    p = np.exp(-(E[A] - E[A].min()) / kT)
    p /= p.sum()
    left = abs(VJ.conj().T @ dp @ VA)**2 * p
    right = abs(VJ.conj().T @ dp.conj().T @ VA)**2 * p
    return E[J][:, None] - E[A][None, :], left - right, (left + right) / 2


def moment_slopes(W, Z, dp, A, J, kT, beta=1e-3):
    """Field derivatives of the area and of the first moment of the MCD."""
    values = []
    for b in (beta, -beta):
        x, diff, _ = exact_lines(W, Z, dp, A, J, b, kT)
        x0 = W[J[0]] - W[A[0]]
        values.append([diff.sum(), (diff * (x - x0)).sum()])
    return (np.array(values[0]) - np.array(values[1])) / (2 * beta)


def within_levels(Z, levels):
    """Z with all matrix elements between different levels removed."""
    out = np.zeros_like(Z)
    for lev in levels:
        out[np.ix_(lev, lev)] = Z[np.ix_(lev, lev)]
    return out


def close(a, b, rel=1e-5, small=1e-8):
    return abs(a - b) <= rel * abs(b) + small


# ---- random time-reversal-invariant model made of four Kramers doublets ----
rng = np.random.default_rng(7)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]


def random_operator(time_even):
    def part(sign):
        r = rng.normal(size=(4, 4))
        return (r + sign * r.T) / 2
    if time_even:
        return np.kron(part(1), np.eye(2)) + sum(
            1j * np.kron(part(-1), s) for s in pauli)
    return 1j * np.kron(part(-1), np.eye(2)) + sum(
        np.kron(part(1), s) for s in pauli)


Wr = np.repeat([0.0, 400.0, 520.0, 700.0], 2)
dpr = (random_operator(True) + 1j * random_operator(True)) / np.sqrt(2)
Zr = random_operator(False)
Ar, Jr = [0, 1], [4, 5]
doublets = [[0, 1], [2, 3], [4, 5], [6, 7]]
A1r, B0r, C0r, _ = faraday(Wr, Zr, dpr, Ar, Jr)
kTr = 5.0
zero_field = (np.sum(abs(dpr[np.ix_(Jr, Ar)])**2)
              - np.sum(abs(dpr.conj().T[np.ix_(Jr, Ar)])**2))
assert abs(zero_field) < 1e-12
area_hot, first_hot = moment_slopes(Wr, Zr, dpr, Ar, Jr, np.inf)
area_cold, first_cold = moment_slopes(Wr, Zr, dpr, Ar, Jr, kTr)
assert close(area_hot, B0r) and close(first_hot, A1r)
assert close(area_cold, B0r + C0r / kTr) and close(first_cold, A1r)
Zr_in = within_levels(Zr, doublets)
area_nomix_hot = moment_slopes(Wr, Zr_in, dpr, Ar, Jr, np.inf)[0]
area_nomix_cold = moment_slopes(Wr, Zr_in, dpr, Ar, Jr, kTr)[0]
assert abs(area_nomix_hot) < 1e-8          # no mixing, equal populations
assert close(area_nomix_cold, C0r / kTr)   # populations alone

# ---- s -> p model with spin-orbit coupling, orbital basis s, x, y, z ----
E_P, ZETA, SIGMA, FIELD = 20000.0, 200.0, 20.0, 1.0
beta = MU_B * FIELD
L = np.zeros((3, 4, 4), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, j + 1, k + 1], L[i, k + 1, j + 1] = -1j, 1j
dx, dy = np.zeros((4, 4)), np.zeros((4, 4))
dx[0, 1] = dx[1, 0] = dy[0, 2] = dy[2, 0] = 1
dp_orb = (dx + 1j * dy) / np.sqrt(2)
H0 = np.kron(np.diag([0, E_P, E_P, E_P]), np.eye(2)) + ZETA * sum(
    np.kron(L[i], pauli[i] / 2) for i in range(3))
W, U = np.linalg.eigh(H0)
Z = U.conj().T @ (np.kron(L[2], np.eye(2))
                  + 2 * np.kron(np.eye(4), pauli[2] / 2)) @ U
dp = U.conj().T @ np.kron(dp_orb, np.eye(2)) @ U
A = [0, 1]
bands = {'P1/2': [2, 3], 'P3/2': [4, 5, 6, 7]}
terms = {name: faraday(W, Z, dp, A, J) for name, J in bands.items()}
gap = W[4] - W[2]
hand = {'P1/2': (8/9, 4/(9*gap), 2/3, 1/3),
        'P3/2': (14/9, -4/(9*gap), -2/3, 2/3)}
kT10, kT300 = K_B * 10, K_B * 300
for name, J in bands.items():
    assert np.allclose(terms[name], hand[name], rtol=1e-8, atol=1e-11)
    area, first = moment_slopes(W, Z, dp, A, J, kT10)
    assert close(area, terms[name][1] + terms[name][2] / kT10)
    assert close(first, terms[name][0])


def gauss(x):
    return np.exp(-x**2 / (2 * SIGMA**2)) / (SIGMA * np.sqrt(2 * np.pi))


def exact_spectrum(E, b, kT, Zop=Z, names=('P1/2', 'P3/2')):
    total = np.zeros_like(E)
    for name in names:
        x, diff, _ = exact_lines(W, Zop, dp, A, bands[name], b, kT)
        for xi, di in zip(x.ravel(), diff.ravel()):
            total += di * gauss(E - xi)
    return total


def expansion(E, b, kT):
    total = np.zeros_like(E)
    for name, J in bands.items():
        a1, b0, c0, _ = terms[name]
        x = E - (W[J[0]] - W[0])
        total += b * (a1 * x / SIGMA**2 + b0 + c0 / kT) * gauss(x)
    return total


grid = np.linspace(19700, 20200, 1001)
errors = [np.max(abs(exact_spectrum(grid, b, kT10) - expansion(grid, b, kT10)))
          for b in (beta, beta / 2)]
relative_error = errors[0] / np.max(abs(expansion(grid, beta, kT10)))
error_ratio = errors[0] / errors[1]
assert relative_error < 0.01 and 7.7 < error_ratio < 8.3

# derivative shape alone: no mixing between levels, equal populations
Z_in = within_levels(Z, [A] + list(bands.values()))
shape = exact_spectrum(grid, beta, np.inf, Z_in, ('P3/2',))
xg = grid - (W[4] - W[0])
derivative = beta * terms['P3/2'][0] * xg / SIGMA**2 * gauss(xg)
shape_error = np.max(abs(shape - derivative)) / np.max(abs(derivative))
assert shape_error < 2e-3   # neglected third derivative is of this size

# ---- spinless p pair: splitting * upper B0 equals A1 of degenerate pair ----
SPLIT = 50.0
Wn = np.array([0, E_P - SPLIT / 2, E_P + SPLIT / 2, E_P + 500])
Wd = np.array([0, E_P, E_P, E_P + 500])
low = faraday(Wn, L[2], dp_orb, [0], [1])
high = faraday(Wn, L[2], dp_orb, [0], [2])
for J, t in (([1], low), ([2], high)):
    assert abs(t[0]) < 1e-12 and abs(t[2]) < 1e-12
    assert close(moment_slopes(Wn, L[2], dp_orb, [0], J, kT10)[0], t[1])
A1_orbital = moment_slopes(Wd, L[2], dp_orb, [0], [1, 2], kT10)[1]
assert close(SPLIT * high[1], A1_orbital) and close(low[1], -high[1])
multiplet_moment = (terms['P1/2'][0] + terms['P3/2'][0]
                    + gap * terms['P3/2'][1])
assert close(multiplet_moment, A1_orbital)

# ---- printed results ----
print(f"p centre {E_P:.0f} cm^-1, spin-orbit constant {ZETA:.0f} cm^-1")
print(f"Gaussian standard deviation {SIGMA:.0f} cm^-1, B = {FIELD:.0f} T")
print(f"mu_B*B = {beta:.5f} cm^-1")
print(f"kT at 10 K = {kT10:.4f} cm^-1, at 300 K = {kT300:.2f} cm^-1")
print(f"P3/2 - P1/2 gap = {gap:.1f} cm^-1")
for name, J in bands.items():
    a1, b0, c0, d0 = terms[name]
    print(f"{name}: centre {W[J[0]] - W[0]:.1f} cm^-1, D0 = {d0:.5f}")
    print(f"  A1 = {a1:.5f}, B0 = {b0:.6f} 1/cm^-1, C0 = {c0:.5f}")
    print(f"  C0/kT: 10 K {c0/kT10:.6f}, 300 K {c0/kT300:.6f} 1/cm^-1")
a1, b0, c0, d0 = terms['P3/2']
print("P3/2 contributions to dA/E at 1 T (unit 1e-6 per cm^-1):")
print(f"  A part at centre + 1 std dev: "
      f"{1e6*beta*a1*gauss(SIGMA)/SIGMA:.3f}")
print(f"  B part at centre: {1e6*beta*b0*gauss(0.0):.3f}")
for T, kT in ((10, kT10), (300, kT300)):
    print(f"  C part at centre, {T} K: {1e6*beta*c0/kT*gauss(0.0):.3f}")
print("Total dA/E, same unit: energy (cm^-1), exact, expansion")
points = np.array([20080.0, 20100.0, 20120.0])
for T, kT in ((10, kT10), (300, kT300)):
    ex, li = exact_spectrum(points, beta, kT), expansion(points, beta, kT)
    for e, u, v in zip(points, ex, li):
        print(f"  {T} K: {e:.0f}  {1e6*u:.3f}  {1e6*v:.3f}")
print(f"Largest error / largest signal, 10 K, 1 T: {relative_error:.2e}")
print(f"Error at 1 T / error at 0.5 T: {error_ratio:.3f}")
print(f"Derivative shape alone, relative error: {shape_error:.2e}")
print(f"dA/A of P3/2 at centre, 10 K, 1 T: {beta*(b0 + c0/kT10)/d0:.5f}")
print("P3/2 MCD area at 10 K: B (T), exact, linear, with tanh")
for field in (1.0, 5.0, 10.0):
    b = MU_B * field
    area = exact_lines(W, Z, dp, A, bands['P3/2'], b, kT10)[1].sum()
    linear = b * (b0 + c0 / kT10)
    saturated = b * b0 + c0 * np.tanh(b / kT10)
    assert abs(area - saturated) < 1e-3   # second order in field/gap
    print(f"  {field:.0f}  {area:.5f}  {linear:.5f}  {saturated:.5f}")
print(f"First moment of whole multiplet without C: {multiplet_moment:.5f}")
print(f"Spinless pair split by {SPLIT:.0f} cm^-1: B0 = {low[1]:.5f}, "
      f"{high[1]:.5f} 1/cm^-1")
print(f"  split*B0 = {SPLIT*high[1]:.5f}, A1 if degenerate = {A1_orbital:.5f}")
print(f"Random model: A1 formula {A1r:.6f}, exact {first_cold:.6f}")
print(f"  B0 formula {B0r:.6f}, exact {area_hot:.6f} 1/cm^-1")
print(f"  C0/kT formula {C0r/kTr:.6f}, exact {area_nomix_cold:.6f} 1/cm^-1")
print("OK")
```

Running it gives:

```
p centre 20000 cm^-1, spin-orbit constant 200 cm^-1
Gaussian standard deviation 20 cm^-1, B = 1 T
mu_B*B = 0.46686 cm^-1
kT at 10 K = 6.9503 cm^-1, at 300 K = 208.51 cm^-1
P3/2 - P1/2 gap = 300.0 cm^-1
P1/2: centre 19800.0 cm^-1, D0 = 0.33333
  A1 = 0.88889, B0 = 0.001481 1/cm^-1, C0 = 0.66667
  C0/kT: 10 K 0.095918, 300 K 0.003197 1/cm^-1
P3/2: centre 20100.0 cm^-1, D0 = 0.66667
  A1 = 1.55556, B0 = -0.001481 1/cm^-1, C0 = -0.66667
  C0/kT: 10 K -0.095918, 300 K -0.003197 1/cm^-1
P3/2 contributions to dA/E at 1 T (unit 1e-6 per cm^-1):
  A part at centre + 1 std dev: 439.318
  B part at centre: -13.796
  C part at centre, 10 K: -893.250
  C part at centre, 300 K: -29.775
Total dA/E, same unit: energy (cm^-1), exact, expansion
  10 K: 20080  -988.506  -989.470
  10 K: 20100  -905.669  -907.047
  10 K: 20120  -110.169  -110.833
  300 K: 20080  -465.615  -465.746
  300 K: 20100  -43.562  -43.571
  300 K: 20120  412.760  412.891
Largest error / largest signal, 10 K, 1 T: 1.59e-03
Error at 1 T / error at 0.5 T: 7.989
Derivative shape alone, relative error: 3.38e-04
dA/A of P3/2 at centre, 10 K, 1 T: -0.06821
P3/2 MCD area at 10 K: B (T), exact, linear, with tanh
  1  -0.04541  -0.04547  -0.04541
  5  -0.21930  -0.22736  -0.21931
  10  -0.39762  -0.45473  -0.39765
First moment of whole multiplet without C: 2.00000
Spinless pair split by 50 cm^-1: B0 = -0.04000, 0.04000 1/cm^-1
  split*B0 = 2.00000, A1 if degenerate = 2.00000
Random model: A1 formula 3.817337, exact 3.817337
  B0 formula 0.018682, exact 0.018682 1/cm^-1
  C0/kT formula 0.543620, exact 0.543620 1/cm^-1
OK
```
